**Central differences, Wilson term and film levels of a two-band k.p model**

The program studies H = Δσz + Pkσy on a grid of spacing a, where Δ is the half gap, P the interband coupling and r the Wilson parameter. It asserts that central differences put an alternating zone-boundary state at the gap edge Δ, and that the Wilson term lifts it to Δ + 2rP/a. Further assertions cover the hidden sublattice symmetry, the band-edge mass, the smallest r for a monotonic band, and the corrected coupling that restores second-order accuracy. Film levels from matrix diagonalization are compared with direct integration of the continuum equations, with and without a gate field. For the bulk band of the InAs-like example, central differences count 2.004 times the continuum carrier density, while the corrected Wilson grid gives 1.0005. The lowest film level is 0.2342 eV in the continuum and 0.2341 eV on the corrected 24-point grid. The output also shows the even-odd dependence of the central-difference film, the false in-gap level for r = −1, and rough estimates for neglected effects. The free-electron value among them is that of a bulk wave, not the shift of the film level: added to the cut corrected grid as a second difference, the term raises the electron level by 0.0057 eV at N = 24 and by 0.020 eV at N = 100, so the shift grows with refinement.

## Check in Python

```python
"""
Two-band Dirac-type k.p model on a grid: H = D*sz + P*k*sy, k = -i d/dx.
Result under test: central differences place zone-boundary states exactly at
the gap edges +-D; a Wilson term r*(P/a)*(1-cos ka)*sz moves them to
+-(D + 2*r*P/a). At r = 1 the first-order mass error is cured by replacing P by Pc,
where Pc^2 + r*Pc*a*D = P^2, and the film levels then converge as a^2.
Symbols: D half gap (eV), P interband coupling (eV angstrom), a grid spacing
(angstrom), r Wilson parameter, L film thickness (angstrom), N grid points,
u and v the two envelope components. Energies are measured from midgap.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

D, P, a, N = 0.18, 7.5, 5.0, 24
L = (N + 0.5) * a
field_MV = 0.2
F = field_MV * 1e8 * 1e-10            # eV per angstrom for one electron
temperature = 300.0
kT = sc.k * temperature / sc.e
hbar2_m0 = sc.hbar**2 / sc.m_e / sc.e * 1e20     # eV angstrom^2
sz = np.diag([1.0, -1.0])
sx = np.array([[0.0, 1.0], [1.0, 0.0]])
rng = np.random.default_rng(4)


def blocks(spacing, coupling, half_gap, r):
    t = coupling / spacing
    onsite = (half_gap + r * t) * sz
    hop = 0.5 * t * np.array([[-r, -1.0], [1.0, r]])
    return onsite, hop


def grid_matrix(n, spacing, coupling, half_gap, r, ring=False):
    onsite, hop = blocks(spacing, coupling, half_gap, r)
    up = np.eye(n, k=1)
    if ring:
        up[n - 1, 0] = 1.0
    return (np.kron(np.eye(n), onsite) + np.kron(up, hop)
            + np.kron(up.T, hop.T))


def upper_band(theta, spacing, coupling, half_gap, r):
    onsite, hop = blocks(spacing, coupling, half_gap, r)
    phase = np.exp(1j * np.asarray(theta))[:, None, None]
    return np.linalg.eigvalsh(onsite + phase * hop + hop.T / phase)[:, 1]


def corrected_coupling(spacing, r):
    h = 0.5 * r * spacing * D
    return -h + np.sqrt(P**2 + h**2)


def lowest_positive(matrix):
    e = np.linalg.eigvalsh(matrix)
    return e[e > 0].min()


# --- dispersion: real-space ring against the closed formula
n_ring = 40
theta_ring = 2 * np.pi * np.arange(n_ring) / n_ring
t0 = P / a
for r in (0.0, 0.5, 1.0):
    e_formula = np.sqrt((t0 * np.sin(theta_ring))**2
                        + (D + r * t0 * (1 - np.cos(theta_ring)))**2)
    e_ring = np.linalg.eigvalsh(grid_matrix(n_ring, a, P, D, r, True))
    assert np.allclose(e_ring, np.sort(np.r_[e_formula, -e_formula]),
                       atol=1e-10)

# --- the alternating state and the number of states at the gap edge
alternating = np.kron((-1.0)**np.arange(n_ring), [1.0, 0.0])
edge_count, edge_energy = {}, {}
for r in (0.0, 1.0):
    h_ring = grid_matrix(n_ring, a, P, D, r, True)
    edge_energy[r] = alternating @ h_ring @ alternating / n_ring
    assert np.allclose(h_ring @ alternating, edge_energy[r] * alternating)
    edge_count[r] = int(np.sum(abs(np.linalg.eigvalsh(h_ring) - D) < 1e-9))
assert abs(edge_energy[0.0] - D) < 1e-12
assert abs(edge_energy[1.0] - (D + 2 * t0)) < 1e-12
assert edge_count[0.0] == 2 and edge_count[1.0] == 1

# --- hidden symmetry of central differences on a ring with an even number
# of points, for any potential and any gap
U = np.kron(np.diag((-1.0)**np.arange(n_ring)), sz)
disorder = (np.kron(np.diag(rng.normal(size=n_ring)), np.eye(2))
            + np.kron(np.diag(rng.normal(size=n_ring)), sz))
commutator = {}
for r in (0.0, 1.0):
    h = grid_matrix(n_ring, a, P, D, r, True) + disorder
    commutator[r] = np.abs(U @ h - h @ U).max()
assert commutator[0.0] < 1e-12 and commutator[1.0] > 0.1

# --- on this ring, doubling survives a smooth potential
n_well = 60
well = 0.05 * np.cos(2 * np.pi * np.arange(n_well) / n_well)
splitting = {}
for r in (0.0, 1.0):
    h = (grid_matrix(n_well, a, P, D, r, True)
         + np.kron(np.diag(well), np.eye(2)))
    e = np.linalg.eigvalsh(h)
    e = e[e > 0]
    splitting[r] = e[1] - e[0]
assert abs(splitting[0.0]) < 1e-9 and splitting[1.0] > 1e-3

# --- band-edge mass from a second difference
step = 1e-3
mass_continuum = D * hbar2_m0 / P**2


def edge_mass(coupling, r):
    e = upper_band([-step, 0.0, step], a, coupling, D, r)
    return hbar2_m0 / ((e[0] - 2 * e[1] + e[2]) / (step / a)**2)


Pc = corrected_coupling(a, 1.0)
mass_wilson = edge_mass(P, 1.0)
mass_cured = edge_mass(Pc, 1.0)
for r in (0.3, 1.0):
    assert abs(edge_mass(P, r) * (1 + r * a * D / P)
               / mass_continuum - 1) < 1e-4
    assert abs(edge_mass(corrected_coupling(a, r), r)
               / mass_continuum - 1) < 1e-4

# --- smallest r for a band that rises all the way to the zone boundary
delta = D / t0
r_crit = (-delta + np.sqrt(delta**2 + 8)) / 4
theta_half = np.linspace(0, np.pi, 2001)
assert np.all(np.diff(upper_band(theta_half, a, P, D, 1.02 * r_crit)) > 0)
assert np.any(np.diff(upper_band(theta_half, a, P, D, 0.95 * r_crit)) < 0)

# --- corrected band at r = 1
cured_band = upper_band(theta_half, a, Pc, D, 1.0)
assert np.allclose(cured_band**2,
                   D**2 + (2 * P / a * np.sin(theta_half / 2))**2, atol=1e-10)
k_probe = 0.03
exact_sq = D**2 + (P * k_probe)**2
err_central = upper_band([k_probe * a], a, P, D, 0.0)[0]**2 - exact_sq
err_cured = upper_band([k_probe * a], a, Pc, D, 1.0)[0]**2 - exact_sq
assert abs(err_central / err_cured - 4) < 0.05

# --- carriers per length and spin on one k line
mu = 0.20


def fermi(e):
    return 1 / (1 + np.exp((e - mu) / kT))


n_exact = quad(lambda k: fermi(np.sqrt(D**2 + (P * k)**2)) / np.pi,
               0, 0.3, epsabs=1e-13, limit=200)[0]
theta_full = 2 * np.pi * np.arange(4000) / 4000


def line_density(coupling, r):
    return np.mean(fermi(upper_band(theta_full, a, coupling, D, r))) / a


ratio_central = line_density(P, 0.0) / n_exact
ratio_wilson = line_density(P, 1.0) / n_exact
ratio_cured = line_density(Pc, 1.0) / n_exact
assert abs(ratio_central - 2) < 0.03 and abs(ratio_cured - 1) < 0.01
assert ratio_wilson < 0.98


# --- continuum film levels by integrating the two first-order equations
def continuum_level(force, barrier=None):
    def mismatch(e):
        rho = 1.0 if barrier is None else np.sqrt((barrier - e)
                                                  / (barrier + e))

        def rhs(x, y):
            local = e - force * (x - L / 2)
            return [(local + D) * y[1] / P, (D - local) * y[0] / P]
        end = solve_ivp(rhs, (0, L), [1.0, rho], method="DOP853",
                        rtol=1e-11, atol=1e-12).y[:, -1]
        return end[1] + rho * end[0]
    scan = np.arange(0.0, 0.6, 0.02)
    values = [mismatch(e) for e in scan]
    for i in range(len(scan) - 1):
        if values[i] * values[i + 1] < 0:
            return brentq(mismatch, scan[i], scan[i + 1], xtol=1e-12)
    raise RuntimeError("no level found")


def wall_wavevector(half_gap):
    return brentq(lambda k: half_gap * np.sin(k * L)
                  + P * k * np.cos(k * L),
                  np.pi / (2 * L), np.pi / L, xtol=1e-14)


k1 = wall_wavevector(D)
E_flat = continuum_level(0.0)
E_field = continuum_level(F)
assert abs(E_flat - np.sqrt(D**2 + (P * k1)**2)) < 1e-8


# --- film on the Wilson grid, potential sampled at the staggered positions
def film_level(n, force, cured):
    h = L / (n + 0.5)
    coupling = corrected_coupling(h, 1.0) if cured else P
    j = np.arange(1, n + 1)
    v_sum = force * ((j - 0.5) * h - L / 2)
    v_dif = force * (j * h - L / 2)
    m = (grid_matrix(n, h, coupling, D, 1.0)
         + np.kron(np.diag((v_sum + v_dif) / 2), np.eye(2))
         + np.kron(np.diag((v_sum - v_dif) / 2), sx))
    return lowest_positive(m)


def order(force, cured, reference):
    n1, n2 = 100, 200
    e1 = abs(film_level(n1, force, cured) - reference)
    e2 = abs(film_level(n2, force, cured) - reference)
    return np.log(e1 / e2) / np.log((n2 + 0.5) / (n1 + 0.5))


order_plain = order(0.0, False, E_flat)
order_cured = order(0.0, True, E_flat)
order_field = order(F, True, E_field)
assert 0.8 < order_plain < 1.2
assert 1.8 < order_cured < 2.2 and 1.8 < order_field < 2.2
film_plain = film_level(N, 0.0, False)
film_cured = film_level(N, 0.0, True)
film_cured_field = film_level(N, F, True)

# --- lattice quantization condition of the r = 1 film, all levels
levels = np.linalg.eigvalsh(grid_matrix(N, a, Pc, D, 1.0))
levels = levels[levels > 0]
alpha, beta = D + Pc / a, Pc / a
cosine = (alpha**2 + beta**2 - levels**2) / (2 * alpha * beta)
assert len(levels) == N and np.all(abs(cosine) < 1)
angle = np.arccos(cosine)
assert np.abs(alpha * np.sin((N + 1) * angle)
              - beta * np.sin(N * angle)).max() < 1e-8

# --- central-difference film: the answer depends on the parity of N
central_film = {}
for n in (24, 25, 400, 401):
    h = L / (n + 1)
    e = np.linalg.eigvalsh(grid_matrix(n, h, P, D, 0.0))
    kap = P / h * np.cos(np.pi * np.arange(1, n + 1) / (n + 1))
    e_form = np.sqrt(D**2 + kap**2)
    assert np.allclose(e, np.sort(np.r_[e_form, -e_form]), atol=1e-8)
    central_film[n] = e[e > 0].min()
assert abs(central_film[401] - D) < 1e-8
assert abs(central_film[400]
           - np.sqrt(D**2 + (np.pi * P / (2 * L))**2)) < 1e-5

# --- Wilson term of the wrong sign: false state inside the gap
n_wrong = 200
h_wrong = L / (n_wrong + 0.5)
E_wrong = lowest_positive(grid_matrix(
    n_wrong, h_wrong, corrected_coupling(h_wrong, -1.0), D, -1.0))
assert D * L / P > 1
kappa = brentq(lambda q: np.tanh(q * L) - P * q / D, 1e-3, D / P)
E_wrong_continuum = np.sqrt(D**2 - (P * kappa)**2)
assert abs(E_wrong - E_wrong_continuum) < 1e-4 and E_wrong < D

# --- sizes of neglected effects
free_term = 0.5 * hbar2_m0 * k1**2
barrier_half_gap = 3.0
barrier_shift = continuum_level(0.0, barrier_half_gap) - E_flat
sheet_cm2, eps_r = 1e12, 15.0
sheet = sheet_cm2 * 1e-16
bending = sc.e / sc.epsilon_0 * 1e10 * sheet * L / (8 * eps_r)
fermi_depth = np.sqrt(E_flat**2 + P**2 * 2 * np.pi * sheet) - E_flat
gap_change = 0.06
D_cold = D + gap_change / 2
film_gap_change = 2 * (np.sqrt(D_cold**2 + (P * wall_wavevector(D_cold))**2)
                       - E_flat)
tunnel_exponent = 2 * quad(lambda x: np.sqrt(max(D**2 - (F * x)**2, 0)) / P,
                           -D / F, D / F)[0]
assert abs(tunnel_exponent / (np.pi * D**2 / (P * F)) - 1) < 1e-6
assert F * L < 2 * E_field
heavy_mass = 0.4
heavy_shift = 0.5 * hbar2_m0 / heavy_mass * (np.pi / L)**2

print(f"Gap 2D = {2*D:.2f} eV, half gap D = {D:.2f} eV")
P_au = P / (sc.value('Hartree energy in eV')
            * sc.value('Bohr radius') * 1e10)
print(f"Coupling P = {P:.2f} eV angstrom = {P_au:.4f} a.u.")
print(f"Grid a = {a:.1f} angstrom, P/a = {t0:.3f} eV, N = {N}")
print(f"Film L = {L:.1f} angstrom = {L/10:.2f} nm")
print(f"Gate field = {field_MV:.2f} MV/cm, drop over film = {F*L:.4f} eV")
print(f"Temperature = {temperature:.0f} K, kT = {kT:.5f} eV")
print(f"Zone-edge energy, central differences = {edge_energy[0.0]:.4f} eV")
print(f"Zone-edge energy, Wilson r=1, same P = {edge_energy[1.0]:.4f} eV")
print(f"Zone-edge energy, Wilson r=1, Pc = {cured_band[-1]:.4f} eV")
print(f"States at +D on ring: central {edge_count[0.0]}, "
      f"Wilson {edge_count[1.0]}")
print(f"Critical Wilson parameter r_c = {r_crit:.4f}")
print(f"Smooth well, 60 points, amplitude {well.max():.2f} eV:")
print(f"  lowest splitting, central = {abs(splitting[0.0]):.1e} eV")
print(f"  lowest splitting, Wilson = {splitting[1.0]:.5f} eV")
print(f"Edge mass, continuum = {mass_continuum:.5f} m0")
print(f"Edge mass, Wilson r=1, same P = {mass_wilson:.5f} m0")
print(f"Inverse-mass factor 1+aD/P = {1+a*D/P:.4f}")
print(f"Corrected coupling Pc = {Pc:.4f} eV angstrom")
print(f"Edge mass, Wilson r=1, Pc = {mass_cured:.5f} m0")
print(f"Error of E^2 at k = {k_probe:.2f} 1/angstrom:")
print(f"  central {err_central:.3e} eV^2, corrected {err_cured:.3e} eV^2")
print(f"Fermi level for count = {mu:.2f} eV above midgap")
print(f"Line density per spin, continuum = {n_exact:.5e} 1/angstrom")
print(f"Density ratio, central differences = {ratio_central:.4f}")
print(f"Density ratio, Wilson r=1, same P = {ratio_wilson:.4f}")
print(f"Density ratio, Wilson r=1, Pc = {ratio_cured:.4f}")
print(f"Film: D*L/P = {D*L/P:.3f}, k1 = {k1:.6f} 1/angstrom")
print(f"Film level, continuum, no field = {E_flat:.6f} eV")
print(f"Film level, Wilson same P, N=24 = {film_plain:.6f} eV")
print(f"Film level, Wilson Pc, N=24 = {film_cured:.6f} eV")
print(f"Film level, continuum, gate field = {E_field:.6f} eV")
print(f"Film level, Wilson Pc, gate field = {film_cured_field:.6f} eV")
print(f"Order in a: same P {order_plain:.3f}, Pc {order_cured:.3f}, "
      f"Pc+field {order_field:.3f}")
for n in central_film:
    print(f"Central-difference film, N={n}: {central_film[n]:.6f} eV")
print(f"Wrong sign r=-1, N=200: false level = {E_wrong:.6f} eV")
print(f"Wrong sign, continuum limit = {E_wrong_continuum:.6f} eV")
print("Neglected effects (rough sizes):")
print(f"  free-electron term of a bulk wave at k1 = {free_term:.5f} eV")
print(f"  insulator gap {2*barrier_half_gap:.1f} eV: "
      f"level shift, same P in barrier = {barrier_shift:.5f} eV")
print(f"  sheet density {sheet_cm2:.1e} 1/cm2, permittivity {eps_r:.0f}:")
print(f"    band bending, both faces at one potential = {bending:.4f} eV")
print(f"    Fermi level above subband at 0 K = {fermi_depth:.4f} eV")
print(f"  bulk gap wider by {gap_change:.2f} eV when cold:")
print(f"    film gap change, two-band = {film_gap_change:.4f} eV")
print(f"  bulk interband tunnelling exponent = {tunnel_exponent:.3f}")
print(f"    tunnelling factor = {np.exp(-tunnel_exponent):.2e}")
print(f"  film gap in field, two-band = {2*E_field:.4f} eV")
print(f"  hole confinement, two-band = {E_flat-D:.4f} eV")
print(f"  hole confinement, heavy mass {heavy_mass:.1f} m0 = "
      f"{heavy_shift:.4f} eV")
print("ALL CHECKS PASSED")
```

Printed output:

```
Gap 2D = 0.36 eV, half gap D = 0.18 eV
Coupling P = 7.50 eV angstrom = 0.5208 a.u.
Grid a = 5.0 angstrom, P/a = 1.500 eV, N = 24
Film L = 122.5 angstrom = 12.25 nm
Gate field = 0.20 MV/cm, drop over film = 0.2450 eV
Temperature = 300 K, kT = 0.02585 eV
Zone-edge energy, central differences = 0.1800 eV
Zone-edge energy, Wilson r=1, same P = 3.1800 eV
Zone-edge energy, Wilson r=1, Pc = 3.0054 eV
States at +D on ring: central 2, Wilson 1
Critical Wilson parameter r_c = 0.6777
Smooth well, 60 points, amplitude 0.05 eV:
  lowest splitting, central = 1.2e-15 eV
  lowest splitting, Wilson = 0.07494 eV
Edge mass, continuum = 0.02438 m0
Edge mass, Wilson r=1, same P = 0.02177 m0
Inverse-mass factor 1+aD/P = 1.1200
Corrected coupling Pc = 7.0635 eV angstrom
Edge mass, Wilson r=1, Pc = 0.02438 m0
Error of E^2 at k = 0.03 1/angstrom:
  central -3.786e-04 eV^2, corrected -9.485e-05 eV^2
Fermi level for count = 0.20 eV above midgap
Line density per spin, continuum = 3.61410e-03 1/angstrom
Density ratio, central differences = 2.0038
Density ratio, Wilson r=1, same P = 0.9453
Density ratio, Wilson r=1, Pc = 1.0005
Film: D*L/P = 2.940, k1 = 0.019979 1/angstrom
Film level, continuum, no field = 0.234205 eV
Film level, Wilson same P, N=24 = 0.238810 eV
Film level, Wilson Pc, N=24 = 0.234123 eV
Film level, continuum, gate field = 0.217418 eV
Film level, Wilson Pc, gate field = 0.217267 eV
Order in a: same P 0.993, Pc 2.000, Pc+field 2.000
Central-difference film, N=24: 0.204051 eV
Central-difference film, N=25: 0.180000 eV
Central-difference film, N=400: 0.204081 eV
Central-difference film, N=401: 0.180000 eV
Wrong sign r=-1, N=200: false level = 0.019302 eV
Wrong sign, continuum limit = 0.019301 eV
Neglected effects (rough sizes):
  free-electron term of a bulk wave at k1 = 0.00152 eV
  insulator gap 6.0 eV: level shift, same P in barrier = -0.00164 eV
  sheet density 1.0e+12 1/cm2, permittivity 15:
    band bending, both faces at one potential = 0.0185 eV
    Fermi level above subband at 0 K = 0.0661 eV
  bulk gap wider by 0.06 eV when cold:
    film gap change, two-band = 0.0520 eV
  bulk interband tunnelling exponent = 6.786
    tunnelling factor = 1.13e-03
  film gap in field, two-band = 0.4348 eV
  hole confinement, two-band = 0.0542 eV
  hole confinement, heavy mass 0.4 m0 = 0.0063 eV
ALL CHECKS PASSED
```
